# The Butler-Volmer Current and the Transfer Coefficients from Detailed Balance: a numerical check

```python
"""
Result under test: activated oxidation and reduction at a metal/electrolyte
contact give the Butler-Volmer current
    j = j0 [exp(alpha_a z e eta/kT) - exp(-alpha_c z e eta/kT)],
and detailed balance requires alpha_a + alpha_c = 1 at every potential.

Symbols: k_a, k_c = overall oxidation and reduction rates per particle;
dphi = metal potential minus electrolyte potential; eta = dphi - equilibrium
dphi; theta = fraction of the potential drop crossed; z = ion charge number.
The rates are obtained from steady-state master equations of hopping networks.
State 0 is the metal atom, the last state is the ion in the electrolyte.
Energies are in eV, potentials in V, sheet densities in 1/m^2.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

charge = constants.e
temperature = 300.0
kT = constants.k * temperature / charge
attempt = 1.0e13
gamma_metal = 1.0e18
gamma_ion = 1.0e17

# A network holds z, site energies, site theta values, and hops.
# Each hop: (site i, site j, saddle energy, saddle theta, external drive).
alpha = 0.4
saddle = 0.80
delta_g = 0.30
site_energy = np.array([0.0, 0.35, 0.40, delta_g])
site_theta = np.array([0.0, 0.3, 0.7, 1.0])
main_hops = [(0, 1, 0.50, 0.15, 0.0),
             (1, 2, saddle, alpha, 0.0),
             (2, 3, 0.60, 0.85, 0.0)]
saddle_2, theta_2, drive = 0.92, 0.8, 0.10
single = (1, site_energy, site_theta, main_hops)
double = (1, site_energy, site_theta,
          main_hops + [(0, 3, saddle_2, theta_2, 0.0)])
driven = (1, site_energy, site_theta,
          main_hops + [(0, 3, saddle_2, theta_2, drive)])
stepwise = (2, np.array([0.0, 0.50, 0.40]), np.array([0.0, 0.5, 1.0]),
            [(0, 1, 0.85, 0.25, 0.0), (1, 2, 0.80, 0.75, 0.0)])


def hop_matrix(network, dphi):
    """Entry [i, j] is the hopping rate from site i to site j."""
    z, energy, theta, hops = network
    level = energy - z * dphi * theta
    rates = np.zeros((len(level), len(level)))
    for i, j, top, top_theta, push in hops:
        top_now = top - z * dphi * top_theta
        rates[i, j] += attempt * np.exp(-(top_now - level[i] - push) / kT)
        rates[j, i] += attempt * np.exp(-(top_now - level[j]) / kT)
    return rates


def overall_rates(network, dphi):
    """Steady flux per particle with the opposite end kept empty."""
    w = hop_matrix(network, dphi)
    last = len(w) - 1
    inner = np.arange(1, last)
    balance = np.diag(w[inner].sum(axis=1)) - w[np.ix_(inner, inner)].T
    from_metal = np.linalg.solve(balance, w[0, inner])
    from_ion = np.linalg.solve(balance, w[last, inner])
    k_a = w[0, last] + from_metal @ w[inner, last]
    k_c = w[last, 0] + from_ion @ w[inner, 0]
    return k_a, k_c


def current(network, dphi):
    k_a, k_c = overall_rates(network, dphi)
    return network[0] * charge * (gamma_metal * k_a - gamma_ion * k_c)


def coefficients(network, dphi, step=1e-3):
    """Local transfer coefficients by central differences of ln k."""
    plus = np.log(overall_rates(network, dphi + step))
    minus = np.log(overall_rates(network, dphi - step))
    slope = kT * (plus - minus) / (2 * step * network[0])
    return slope[0], -slope[1]


# Equilibrium potential: zero of the network current against the formula
dphi_eq = delta_g + kT * np.log(gamma_ion / gamma_metal)
root_single = brentq(lambda v: current(single, v), 0.0, 0.5, xtol=1e-13)
root_double = brentq(lambda v: current(double, v), 0.0, 0.5, xtol=1e-13)
assert abs(root_single - dphi_eq) < 1e-8
assert abs(root_double - dphi_eq) < 1e-8

# Closed network: slow relaxation rate and stationary populations
w_eq = hop_matrix(single, dphi_eq)
generator = w_eq.T - np.diag(w_eq.sum(axis=1))
values, vectors = np.linalg.eig(generator)
order = np.argsort(abs(values))
relaxation = -values[order[1]].real
stationary = vectors[:, order[0]].real
population_ratio = stationary[-1] / stationary[0]
ka_eq, kc_eq = overall_rates(single, dphi_eq)
# Small populations of the intermediate sites shift the rate by about 0.1 %
assert abs(relaxation / (ka_eq + kc_eq) - 1) < 0.01
assert abs(population_ratio / (ka_eq / kc_eq) - 1) < 1e-4

# Exchange current and Butler-Volmer curve against the network.
# The minor saddles add up to about 0.2 % to the resistance of the route.
j0 = (charge * attempt * np.exp(-(saddle - alpha * delta_g) / kT)
      * gamma_metal ** (1 - alpha) * gamma_ion ** alpha)
assert abs(charge * gamma_metal * ka_eq / j0 - 1) < 5e-3


def butler_volmer(eta):
    return j0 * (np.exp(alpha * eta / kT) - np.exp(-(1 - alpha) * eta / kT))


eta_grid = np.linspace(-0.3, 0.3, 24)
curve_error = max(abs(current(single, dphi_eq + x) / butler_volmer(x) - 1)
                  for x in eta_grid)
assert curve_error < 5e-3

# Sum rule and exact factorized current on undriven networks
sum_error = 0.0
for network in (single, double, stepwise):
    z = network[0]
    eq = (network[1][-1] + kT * np.log(gamma_ion / gamma_metal)) / z
    for x in eta_grid:
        a, c = coefficients(network, eq + x)
        sum_error = max(sum_error, abs(a + c - 1))
        forward = z * charge * gamma_metal * overall_rates(network, eq + x)[0]
        factor = -np.expm1(-z * x / kT)
        assert abs(current(network, eq + x) / (forward * factor) - 1) < 1e-7
assert sum_error < 1e-7
for x in eta_grid:
    assert abs(coefficients(single, dphi_eq + x)[0] - alpha) < 2e-3

# Slope at equilibrium does not depend on the individual coefficients
h = 1e-4
for network in (single, double):
    slope = (current(network, dphi_eq + h)
             - current(network, dphi_eq - h)) / (2 * h)
    exchange = charge * gamma_metal * overall_rates(network, dphi_eq)[0]
    assert abs(slope * kT / exchange - 1) < 1e-4
resistance = kT / j0


# Tafel slopes from the network current far from equilibrium
def tafel(eta):
    hi = abs(current(single, dphi_eq + eta + 1e-3))
    lo = abs(current(single, dphi_eq + eta - 1e-3))
    return abs(2e-3 / np.log10(hi / lo))


tafel_a = kT * np.log(10) / alpha
tafel_c = kT * np.log(10) / (1 - alpha)
assert abs(tafel(0.25) / tafel_a - 1) < 0.01
assert abs(tafel(-0.25) / tafel_c - 1) < 0.01

# Parallel routes: coefficient is the rate-weighted saddle position
for x in eta_grid:
    v = dphi_eq + x
    rate_1 = np.exp(-(saddle - alpha * v) / kT)
    rate_2 = np.exp(-(saddle_2 - theta_2 * v) / kT)
    mean = (alpha * rate_1 + theta_2 * rate_2) / (rate_1 + rate_2)
    assert abs(coefficients(double, v)[0] - mean) < 2e-3
a0, c0 = coefficients(double, dphi_eq)
exchange_2 = charge * gamma_metal * overall_rates(double, dphi_eq)[0]
eta_far = 0.24
frozen = exchange_2 * (np.exp(a0 * eta_far / kT) - np.exp(-c0 * eta_far / kT))
actual = current(double, dphi_eq + eta_far)
assert actual / frozen > 2

# Control: an externally driven route breaks detailed balance
driven_a, driven_c = coefficients(driven, dphi_eq)
driven_current = current(driven, dphi_eq)
assert abs(driven_a + driven_c - 1) > 0.1
assert driven_current > exchange_2

# Two one-electron steps, the first one limiting
eq_step = (0.40 + kT * np.log(gamma_ion / gamma_metal)) / 2
step_a, step_c = coefficients(stepwise, eq_step)
assert abs(2 * step_a - 0.5) < 2e-3 and abs(2 * step_c - 1.5) < 2e-3

print(f"temperature = {temperature:.0f} K, kT = {kT:.6f} eV")
print(f"attempt frequency = {attempt:.1e} 1/s")
print(f"metal-atom density = {gamma_metal:.1e} 1/m^2")
print(f"ion density = {gamma_ion:.1e} 1/m^2")
print(f"reaction energy at dphi=0 = {delta_g:.2f} eV")
print(f"limiting saddle = {saddle:.2f} eV at theta = {alpha:.2f}")
print("site energies (eV):", site_energy, " theta:", site_theta)
for i, j, top, th, _ in main_hops:
    print(f"hop {i}-{j}: saddle {top:.2f} eV, theta {th:.2f}")
print(f"equilibrium potential, formula = {dphi_eq:.6f} V")
print(f"equilibrium potential, network = {root_single:.6f} V")
print(f"oxidation barrier at equilibrium = {saddle-alpha*dphi_eq:.4f} eV")
print(f"k_a at equilibrium, network = {ka_eq:.4f} 1/s")
print(f"k_c at equilibrium, network = {kc_eq:.4f} 1/s")
print(f"k_a + k_c = {ka_eq+kc_eq:.3f} 1/s")
print(f"slow relaxation rate, closed network = {relaxation:.3f} 1/s")
print(f"stationary ion/atom ratio = {population_ratio:.5f}")
print(f"exchange current j0 = {j0:.4f} A/m^2 = {j0*0.1:.5f} mA/cm^2")
print(f"charge-transfer resistance = {resistance:.6f} ohm m^2")
print(f"Tafel slope, oxidation = {1e3*tafel_a:.2f} mV/decade")
print(f"Tafel slope, reduction = {1e3*tafel_c:.2f} mV/decade")
print("eta (V), Butler-Volmer j (A/m^2), network j (A/m^2)")
for x in (-0.2, -0.1, -0.01, 0.01, 0.1, 0.2):
    print(f"{x:+.2f}  {butler_volmer(x):+.5e}"
          f"  {current(single, dphi_eq+x):+.5e}")
print(f"largest relative curve error, |eta|<=0.3 V = {curve_error:.2e}")
print(f"largest error of coefficient sum = {sum_error:.1e}")
print(f"second route: saddle {saddle_2:.2f} eV, theta {theta_2:.2f}")
print("two routes: eta (V), alpha_a, alpha_c, sum")
for x in (-0.2, -0.1, 0.0, 0.1, 0.2):
    a, c = coefficients(double, dphi_eq + x)
    print(f"{x:+.2f}  {a:.4f}  {c:.4f}  {a+c:.6f}")
print(f"two routes: exchange current = {exchange_2:.4f} A/m^2")
print(f"two routes: j at eta={eta_far:.2f} V = {actual:.1f} A/m^2")
print(f"same, coefficients frozen at eta=0 = {frozen:.1f} A/m^2")
print(f"driven route: external energy = {drive:.2f} eV")
print(f"driven: alpha_a = {driven_a:.4f}, alpha_c = {driven_c:.4f},"
      f" sum = {driven_a+driven_c:.4f}")
print(f"driven: current at eta=0 = {driven_current:.3f} A/m^2")
print(f"stepwise z=2: z*alpha_a = {2*step_a:.4f},"
      f" z*alpha_c = {2*step_c:.4f}")
print("every check passed")
```

It prints:

```
temperature = 300 K, kT = 0.025852 eV
attempt frequency = 1.0e+13 1/s
metal-atom density = 1.0e+18 1/m^2
ion density = 1.0e+17 1/m^2
reaction energy at dphi=0 = 0.30 eV
limiting saddle = 0.80 eV at theta = 0.40
site energies (eV): [0.   0.35 0.4  0.3 ]  theta: [0.  0.3 0.7 1. ]
hop 0-1: saddle 0.50 eV, theta 0.15
hop 1-2: saddle 0.80 eV, theta 0.40
hop 2-3: saddle 0.60 eV, theta 0.85
equilibrium potential, formula = 0.240474 V
equilibrium potential, network = 0.240474 V
oxidation barrier at equilibrium = 0.7038 eV
k_a at equilibrium, network = 15.0127 1/s
k_c at equilibrium, network = 150.1272 1/s
k_a + k_c = 165.140 1/s
slow relaxation rate, closed network = 164.947 1/s
stationary ion/atom ratio = 0.10000
exchange current j0 = 2.4055 A/m^2 = 0.24055 mA/cm^2
charge-transfer resistance = 0.010747 ohm m^2
Tafel slope, oxidation = 148.82 mV/decade
Tafel slope, reduction = 99.21 mV/decade
eta (V), Butler-Volmer j (A/m^2), network j (A/m^2)
-0.20  -2.49422e+02  -2.49365e+02
-0.10  -2.39882e+01  -2.39864e+01
-0.01  -9.73246e-01  -9.73156e-01
+0.01  +9.00791e-01  +9.00693e-01
+0.10  +1.10665e+01  +1.10638e+01
+0.20  +5.30841e+01  +5.30498e+01
largest relative curve error, |eta|<=0.3 V = 1.70e-03
largest error of coefficient sum = 1.1e-13
second route: saddle 0.92 eV, theta 0.80
two routes: eta (V), alpha_a, alpha_c, sum
-0.20  0.4072  0.5928  1.000000
-0.10  0.4313  0.5687  1.000000
+0.00  0.5139  0.4861  1.000000
+0.10  0.6607  0.3393  1.000000
+0.20  0.7591  0.2409  1.000000
two routes: exchange current = 3.3630 A/m^2
two routes: j at eta=0.24 V = 1707.8 A/m^2
same, coefficients frozen at eta=0 = 396.8 A/m^2
driven route: external energy = 0.10 eV
driven: alpha_a = 0.7801, alpha_c = 0.4861, sum = 1.2662
driven: current at eta=0 = 44.871 A/m^2
stepwise z=2: z*alpha_a = 0.5002, z*alpha_c = 1.4998
every check passed
```
